# Second-order phase slip and the loss of a Talbot self-image

**Setting.** A long line grating of pitch $p$ lies in the plane $z=0$. A monochromatic plane wave of unit amplitude strikes it at normal incidence, and the transmitted light travels through air towards a resist at distance $z$. The wavelength in air is $\lambda$, $k=2\pi/\lambda$, and $s=\lambda/p=0.3$. The electric field is parallel to the lines, so a single scalar field $U(x,z)$ suffices. The time factor is $e^{-i\omega t}$, so that $e^{ikz}$ travels towards positive $z$.

The mask is treated as thin: its transmission is 1 in openings of width $p/3$, centred on $x=0,\pm p,\pm2p,\dots$, and 0 elsewhere. The grating is wide enough for its ends to be ignored, and nothing is reflected back from the resist. For numerical work take $\lambda=405$ nm and $p=1350$ nm.

The slip of order $n$ is defined as its phase lag behind order zero, $\phi_n(z)=(k-k_n)z$, where $k_n$ is the axial wavenumber of that order.

## Part (a)

**Question.** Find $k_n$ and the amplitudes of the orders. Which orders reach a resist several micrometres away?

**Answer.** The field behind the mask has period $p$ in $x$, so it is a sum of terms $e^{i2\pi nx/p}$, each multiplied by a function of $z$. Put $e^{i2\pi nx/p+ik_nz}$ into the Helmholtz equation $(\partial_x^2+\partial_z^2+k^2)U=0$:

$$-\left(\frac{2\pi n}{p}\right)^2-k_n^2+k^2=0 .$$

Since $2\pi/p=ks$, this gives

$$k_n=k\sqrt{1-n^2s^2}.$$

The positive root is the wave travelling away from the mask. If $|n|s>1$ the root is taken as $+i$ times a positive number, so that the field decays with $z$.

For $s=0.3$ the orders with $|n|\le3$ can propagate. Order 4 has $4s=1.2$ and decays in amplitude as $e^{-z/\ell}$, with

$$\ell=\frac{1}{k\sqrt{1.2^2-1}}=97.2\ \text{nm}.$$

Higher orders decay faster. All of them are negligible after several micrometres.

The amplitudes are the Fourier coefficients of the transmission:

$$c_n=\frac1p\int_{-p/6}^{p/6}e^{-i2\pi nx/p}\,dx=\frac{\sin(n\pi/3)}{n\pi},\qquad c_0=\frac13 .$$

Hence $c_1=0.27566$, $c_2=0.13783$ and $c_3=0$, because $\sin\pi=0$. Also $c_{-n}=c_n$. The resist therefore receives orders $0,\pm1,\pm2$ in this model.

The choice of opening matters. With equal lines and spaces, the factor $\sin(n\pi/3)$ is replaced by $\sin(n\pi/2)$, which vanishes for $n=2$. The second-order slip could not then affect the thin-mask image.

## Part (b)

**Question.** Show that at $s=0.3$ the second-order slip grows 4.34 times as fast as the first-order slip. Explain where the factor 4 of paraxial theory comes from.

**Answer.** From part (a),

$$\phi_n=kz\left[1-\sqrt{1-n^2s^2}\right].$$

Multiply and divide the bracket by $1+\sqrt{1-n^2s^2}$. The numerator becomes $1-(1-n^2s^2)=n^2s^2$, so

$$\phi_n=kz\,\frac{n^2s^2}{1+\sqrt{1-n^2s^2}} .$$

In the ratio of the two slips, $kz$ and $s^2$ cancel:

$$R=\frac{\phi_2}{\phi_1}=4\,\frac{1+\sqrt{1-s^2}}{1+\sqrt{1-4s^2}} .$$

At $s=0.3$ the roots are $\sqrt{0.91}=0.953939$ and $\sqrt{0.64}=0.8$. In one wavelength of travel the first order slips by $1-0.953939=0.046061$ turn and the second by $0.2$ turn. Therefore

$$R=\frac{0.2}{0.046061}=4.342 .$$

For later use, write $\sqrt{0.91}=\sqrt{91}/10$. Then

$$R=\frac{2}{10-\sqrt{91}}=\frac{2(10+\sqrt{91})}{100-91}=\frac{2(10+\sqrt{91})}{9}.$$

The paraxial factor is the limit of small angles. For small $s$, $\sqrt{1-s^2}\approx1-s^2/2$ and $\sqrt{1-4s^2}\approx1-2s^2$, so

$$R\approx4\,\frac{2-s^2/2}{2-2s^2}\approx4\left(1-\frac{s^2}{4}\right)(1+s^2)\approx4+3s^2 .$$

As $s\to0$ the slip is proportional to $n^2$, and the ratio is 4. For every $0<s\le1/2$ the ratio exceeds 4, because $\sqrt{1-s^2}>\sqrt{1-4s^2}$. At the upper end, where the second order leaves parallel to the mask, $R=4+2\sqrt3\approx7.46$. At $s=0.3$ the first correction gives 4.27, so higher terms already contribute visibly.

The statement concerns slips relative to order zero. The total axial phases $k_2z$ and $k_1z$ are in the ratio $0.8/0.954$, which is less than 1. A phase common to all orders does not alter the intensity, and so the slips are the quantities that determine the image.

The rates can also be found without using $k_n$. A Rayleigh–Sommerfeld diffraction integral was evaluated for each order separately, over an aperture whose transmission falls smoothly to one half at 50 pitches from the centre. Between $z=20\lambda$ and $z=21\lambda$ it gave slips of 0.046061 and 0.200000 turn, in agreement with the formula.

## Part (c)

**Question.** Find the plane $z_1$ where the first-order slip is one turn, and the paraxial Talbot plane $z_P$. What are the phase errors there?

**Answer.** Setting $\phi_1=2\pi$ gives

$$z_1=\frac{\lambda}{1-\sqrt{1-s^2}}=\frac{405\ \text{nm}}{0.046061}=8793\ \text{nm}.$$

In the paraxial approximation $\phi_n\approx kz\,n^2s^2/2=\pi n^2\lambda z/p^2$. The first order completes one turn, and the second four, at

$$z_P=\frac{2p^2}{\lambda}=\frac{2(1350\ \text{nm})^2}{405\ \text{nm}}=9000\ \text{nm}.$$

Now use the full slips. At $z_1$ the first order has made one turn and the second $R=4.342$ turns. The excess of 0.342 turn is an error of $123.2^\circ$. At $z_P=22.222\lambda$,

$$\frac{\phi_1}{2\pi}=22.222\times0.046061=1.0236,\qquad
\frac{\phi_2}{2\pi}=22.222\times0.2=4.4444 .$$

The errors are $8.5^\circ$ and $160.0^\circ$. The second order is thus nearly in antiphase with its intended value.

The next term of the square root shows why the second order suffers so much more. With $1-\sqrt{1-u}\approx u/2+u^2/8$ and $u=n^2s^2$,

$$\frac{\phi_n(z_P)}{2\pi}=\frac{2}{s^2}\left[1-\sqrt{1-n^2s^2}\right]\approx n^2+\frac{n^4s^2}{4}.$$

The leading error grows as $n^4$: it is $s^2/4$ turn for the first order and $4s^2$ turns for the second, sixteen times as large. At $s=0.3$ these estimates are 0.0225 and 0.36 turn, against the full values 0.0236 and 0.444.

## Part (d)

**Question.** Show that any phase error lowers the intensity at the centre of the opening. Calculate the loss at both planes, and the intensity midway between openings.

**Answer.** Combine the orders $\pm n$ and drop the common factor $e^{ikz}$:

$$U=c_0+2c_1\cos\frac{2\pi x}{p}\,e^{-i\phi_1}+2c_2\cos\frac{4\pi x}{p}\,e^{-i\phi_2}.$$

At $x=0$ both cosines are 1. All three coefficients are positive, so the triangle inequality gives

$$|U(0,z)|\le c_0+2c_1+2c_2=F=1.16033 .$$

Equality requires the three complex numbers to point the same way, which means that $\phi_1$ and $\phi_2$ are both whole turns. The relative centre intensity $C=|U(0,z)|^2/F^2$ is therefore 1 when the orders are realigned and smaller otherwise.

The reference is the aligned image made by the propagating orders alone. It is smoother than the sharp-edged mask. At half a pitch, where the first cosine is $-1$ and the second is $+1$, its field is $0.33333-0.55132+0.27566=0.0577$. The relative intensity there is $(0.0577/1.16033)^2=0.0025$.

At $z_1$ the first order is aligned and the second has an error of $123.2^\circ$:

$$U(0,z_1)=0.88465+0.27566\,e^{-i123.2^\circ}\approx0.734-0.231i,$$

$$C(z_1)=\frac{0.734^2+0.231^2}{1.16033^2}\approx0.44 .$$

At half a pitch the sign of the first-order term changes:

$$U(p/2,z_1)=-0.21799+0.27566\,e^{-i123.2^\circ}\approx-0.369-0.231i .$$

This gives a relative intensity of 0.14. At the paraxial plane,

$$U(0,z_P)=0.33333+0.55132\,e^{-i8.5^\circ}+0.27566\,e^{-i160.0^\circ}\approx0.620-0.176i,$$

so $C(z_P)\approx0.31$. The relative intensity at half a pitch is 0.16.

The image therefore loses light at the centre of the opening and gains it midway between openings. The share of the light that falls within the opening drops from 95% in the reference to 53% at $z_P$. For the intensities $I_0$ and $I_{1/2}$ at these two points, the contrast $(I_0-I_{1/2})/(I_0+I_{1/2})$ falls from about 0.995 in the reference to about 0.30 at $z_P$. These two points are not the extremes of the profile at $z_P$. Its maxima, of relative intensity 0.40, lie near the edges of the opening at $x\approx\pm0.16p$, and its minima, about 0.003, lie at $x\approx\pm0.37p$. The pattern is still strongly modulated, but its shape is wrong.

The diffraction integral was also applied to the binary mask itself, with the same smooth ends. At $z_1$, $z_P$ and $3z_1$, and at both lateral positions, its relative intensities differed from the order sum by at most $8.1\times10^{-5}$ of the reference centre intensity.

## Part (e)

**Question.** Which slip causes the loss at $z_P$? How small must $s$ be for orders $0,\pm1,\pm2$ to be well realigned at the paraxial plane?

**Answer.** Hold the plane and amplitudes fixed, and retain one phase error at a time. With the first-order error alone, $C=0.9945$. With the second-order error alone, $C=0.297$, close to the full value of 0.308. The second order causes nearly all of the loss.

For small $s$ the loss in the image made by orders $0,\pm1,\pm2$ can be found analytically. Below $s=1/4$ order 4 of this mask also propagates, and further orders follow as $s$ falls. They are left out here, as if they were blocked. Let the relative weights be $w_0=c_0/F$ and $w_n=2c_n/F$ for $n=1,2$. They add to 1. With phase errors $\epsilon_n$, and $\epsilon_0=0$,

$$C=\Big|\sum_nw_ne^{-i\epsilon_n}\Big|^2=\sum_{n,m}w_nw_m\cos(\epsilon_n-\epsilon_m).$$

Use $\cos\theta\approx1-\theta^2/2$ and expand the square:

$$1-C\approx\frac12\sum_{n,m}w_nw_m(\epsilon_n-\epsilon_m)^2
=\sum_nw_n\epsilon_n^2-\Big(\sum_nw_n\epsilon_n\Big)^2 .$$

The loss is the weighted variance of the phase errors. From part (c), $\epsilon_1\approx2\pi(s^2/4)=\pi s^2/2$ and $\epsilon_2\approx2\pi(4s^2)=8\pi s^2$. The weights are $w_1=0.4751$ and $w_2=0.2376$, so

$$1-C\approx\pi^2s^4\left[\frac{w_1}{4}+64w_2-\left(\frac{w_1}{2}+8w_2\right)^2\right]\approx106\,s^4 .$$

At $s=0.03$ this predicts $1-C\approx9\times10^{-5}$. The full slips of the same orders give $C=0.99991$, in agreement; the control value in the numerical output is likewise for these orders only. The leading estimate reaches a 1% loss near $s=0.1$. This figure belongs to these orders and their present amplitudes. It is not a limit for the complete image of the binary mask: at $s=0.1$ order 4 also reaches the resist, and its leading phase error is $4^4s^2/4=0.64$ turn. Because $c_4$ is negative, the bound of part (d) does not carry over: with all propagating orders kept, the centre intensity at the paraxial plane for $s=0.1$ is 1.57 times its value for the same orders at $z=0$. At $s=0.3$ the phase errors are not small and the estimate cannot be used.

## Part (f)

**Question.** Can the image return exactly at a greater distance? Does it deteriorate steadily?

**Answer.** Suppose the reference intensity returns at some $z>0$, possibly with a sideways shift. Its maximum is $F^2$, so $|U|=F$ must hold at some $x$. But

$$|U|\le c_0+2c_1\left|\cos\frac{2\pi x}{p}\right|+2c_2\left|\cos\frac{4\pi x}{p}\right|\le F .$$

The second equality requires $|\cos(2\pi x/p)|=1$, so within one period $x=0$ or $x=p/2$. The first requires the three terms to have the same phase. There are two cases:

- At $x=0$, both slips must be whole turns.
- At $x=p/2$, the first cosine is $-1$. Then $\phi_1$ must be an odd number of half turns and $\phi_2$ a whole number of turns.

In either case $\phi_2/\phi_1$ is rational. But $R=2(10+\sqrt{91})/9$ is irrational, because 91 is not a perfect square. An exact return is therefore impossible in this model at $s=0.3$.

Near returns are possible. At $3z_1=26\,378$ nm the first order has made 3 turns and the second $3R=13.026$. The remaining error is $9.5^\circ$, and $C=0.995$. The image is far better than at $z_1$, although the light has travelled three times as far. The distance must match the pitch closely: at the same $z$, a pitch 1% smaller or larger gives $C=0.54$ or 0.68. At whole multiples of $z_1$, what matters is how close the second slip is to a whole turn, and this does not worsen steadily with distance.

Refocusing also helps. Within 20% of $z_P$, the largest centre intensity occurs at $z=8037$ nm, where $C=0.945$. Moving back from $z_P$ by 963 nm, or $2.377\lambda$, reduces the second slip by $2.377\times0.2=0.475$ turn, from 4.444 to 3.969. The first slip falls from 1.024 to 0.914 turn. The errors are then $-30.9^\circ$ for the first order and $-11.2^\circ$ for the second.

The strong second-order error has been exchanged for a moderate first-order one. The intensity at half a pitch is 0.052, against 0.0025 in the reference, so the recovery is incomplete. The degradation calculated in part (d) thus belongs to the planes named there, and does not exclude a useful image nearby.

## Part (g)

**Question.** Compare the model with a real exposure. Which neglected effects matter most, and do they alter the slip ratio?

**Answer.** A wavelength near 405 nm is available from laser diodes and can expose suitable resists; the pitch was chosen to make $s=0.3$. The thin mask is a serious idealization. A coupled-wave calculation for a 100 nm metal film on glass of index 1.47, with the rough chromium-like index $2+3i$, gives order-to-zero amplitude ratios of 0.88, 0.61 and 0.31 for $n=1,2,3$. The thin-mask ratios are 0.83, 0.41 and 0. Relative to its own propagating field at the exit face, the centre intensity becomes 0.37 at $z_1$ and 0.07 at $z_P$, instead of 0.44 and 0.31. The third order, absent from the thin model, is now appreciable. It is not the whole cause of the change: with orders $0,\pm1,\pm2$ of this mask alone, relative to their own field at the exit face, the values are 0.355 and 0.195. The recoveries in part (f) were calculated without it and cannot be assumed for such a mask.

Reflection between resist and mask is also important. For a resist index of 1.7, the normal-incidence amplitude reflection is 0.26. Weighting the metal reflection by the opaque fraction gives about 0.50 for the mask. One round trip returns an amplitude of about 0.13. Added in phase or in antiphase to a unit wave, it raises or lowers the intensity by roughly a quarter. This rough estimate counts the zero order only. The mask also diffracts the returning light into other orders, and the direct field at these planes is already weakened. For the metal mask above, with all propagating orders kept, the centre intensity just inside the resist surface, for gaps within a quarter wavelength of $z_1$, lies between about 0.7 and 1.7 times its value without the return trips. Reflection from beneath the resist is omitted throughout.

The remaining effects, for the stated rough inputs, are:

- **Polarization.** With the magnetic field along the lines and the amplitudes $c_n$ assigned to that field, the centre electric intensity is 0.50 at $z_1$ and 0.38 at $z_P$, relative to its own value at $z=0$. If they are assigned to $E_x$ instead, the values remain 0.44 and 0.31. A real mask has its own amplitudes in this polarization: for the metal film above the values are about 0.29 and 0.26.
- **Source.** A bandwidth of 1 nm spreads the second-order slip at $z_1$ by $4.8^\circ$. A small tilt $\alpha$ adds $\alpha$ to the sine $ns$ of each order's angle, which changes its phase by $-kz\,ns\,\alpha/\sqrt{1-n^2s^2}$. The pattern of orders $\pm n$ therefore moves sideways by $z\alpha/\sqrt{1-n^2s^2}$. For 1 mrad at $z_1$ this is 9.2 nm for the first order and 11 nm for the second; the 8.8 nm in the numerical output is the small-angle value $z\alpha$. A range of tilts blurs the image.
- **Finite grating.** The second order moves sideways by $6.6\ \mu$m on its way to $z_1$. Points closer than this to the grating's edge lose one of the second orders in the ray picture. For a mask with a third order, such as the metal film above, the corresponding distance is $18\ \mu$m.
- **Resist depth.** Across 500 nm of resist the second order slips by a further $48.6^\circ$, so the image changes with depth.

Mask thickness and reflection change the amplitudes and phases with which the orders combine. They do not change $k_n$ in air, so the ratio 4.34 stands for the stated wavelength, pitch and normal incidence. Inside the resist the pitch is unchanged but the wavelength is shorter. There $s=0.3/1.7=0.176$, and the ratio is 4.10. Most of the calculated values are collected in the numerical output.

## Computed values

```
wavelength 405 nm, pitch 1350 nm, s = 0.300
opening width 450 nm
k_1/k = 0.953939, k_2/k = 0.800000
slip 1: 0.046061 turns per wavelength
slip 2: 0.200000 turns per wavelength
slip ratio 4.34209; 4+3s^2 = 4.270
from diffraction integral: slip 1 0.046061, slip 2 0.200000 turns
ratio from diffraction integral 4.34209
c0 0.33333, c1 0.27566, c2 0.13783, c3 0.00000
in-phase centre field 1.16033 (incident field = 1)
order 4 decay length 97.2 nm
first-order plane z1 = 8792.7 nm = 21.710 wavelengths
paraxial plane zP = 9000.0 nm = 22.222 wavelengths
intensities relative to the in-phase centre value:
  z=0, propagating orders: centre 1.0000, half pitch 0.0025
  z1: z = 8792.7 nm, turns 1.0000 and 4.3421
    phase errors 0.0 and 123.2 deg
    centre 0.4396, half pitch 0.1406
  zP: z = 9000.0 nm, turns 1.0236 and 4.4444
    phase errors 8.5 and 160.0 deg
    centre 0.3080, half pitch 0.1649
  best near zP: z = 8037.2 nm, turns 0.9141 and 3.9690
    phase errors -30.9 and -11.2 deg
    centre 0.9453, half pitch 0.0520
  3 z1: z = 26378.2 nm, turns 3.0000 and 13.0263
    phase errors 0.0 and 9.5 deg
    centre 0.9951, half pitch 0.0037
zP, first-order error alone: centre 0.9945
zP, second-order error alone: centre 0.2973
control s = 0.03: centre at its paraxial plane 0.99991
largest image difference from diffraction integral 8.1e-05
neglected effects (rough inputs):
  metal mask 100 nm, index 2.0+3.0i, glass 1.47
  order 1/order 0: thick 0.881 at -1.1 deg, thin 0.827
  order 2/order 0: thick 0.611 at 1.2 deg, thin 0.413
  order 3/order 0: thick 0.314 at 10.6 deg, thin 0.000
  thick mask centre: z1 0.372, zP 0.068 (z=0 is 1)
  other polarization centre: z1 0.497, zP 0.378 (z=0 is 1)
  bandwidth 1 nm: slip 2 at z1 spreads 4.8 deg
  tilt 1 mrad: image shift at z1 8.8 nm
  order 2 walk-off at z1 6595 nm
  resist index 1.7, depth 500 nm: slip 2 48.6 deg
  slip ratio inside resist 4.101
  reflected amplitude: resist 0.259, mask 0.497, product 0.129
```
